# Coherent reversal barrier of a 10 nm ferroelectric cube: a numerical check

```python
"""Coherent reversal barrier of a ferroelectric cube.

Result under test: U = (3 sqrt(3)/8) Ec P0 L^3 for the free energy density
f(P) = -a P^2/2 + b P^4/4 - E P, uniform P and ideal shorted electrodes.
P0: zero-field polarisation; Ec: field where the metastable well vanishes;
L: cube edge; w: wall half-width in P = P0 tanh(x/w); kT: thermal energy.
Also tested: barrier in a field, thermal escape law, wall and nucleus paths,
electrode screening, heating and sixth-order terms.
SI units inside; reduced units are p = P/P0, energy density a P0^2 and
length w/sqrt(2).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import (cumulative_trapezoid, simpson, solve_bvp,
                             solve_ivp, trapezoid)
from scipy.optimize import brentq

eV = const.e
nm = 1e-9
MV_cm = 1e8
uC_cm2 = 1e-2


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# Inputs: the first four define the problem, the others are rough values
edge = 10 * nm
coercive = 1 * MV_cm
P0 = 20 * uC_cm2
temperature = 300.0
wall_w = 0.6 * nm
screening = 0.01 * nm
curie = 700.0
hot = 358.15
attempt = 1e-12
cell_edge = 0.51 * nm
breakdown = 4 * MV_cm
kT = const.k * temperature
volume = edge**3

# Landau coefficients and the derived barrier
a = 3 * np.sqrt(3) * coercive / (2 * P0)
b = a / P0**2
density = 3 * np.sqrt(3) / 8 * coercive * P0
barrier = density * volume


def stationary(a_, b_, field):
    return np.roots([b_, 0.0, -a_, -field])


def numeric_density(a_, b_, field=0.0):
    """Energy density from metastable minimum to saddle, by root finding."""
    roots = stationary(a_, b_, field)
    assert np.max(np.abs(roots.imag)) < 1e-8
    P = np.sort(roots.real)
    f = -a_ * P**2 / 2 + b_ * P**4 / 4 - field * P
    return f[1] - f[0]


# Coercive field from its definition: loss of the three stationary points
low, high = 0.0, 5 * coercive
for _ in range(50):
    middle = (low + high) / 2
    if np.max(np.abs(stationary(a, b, middle).imag)) < 1e-7:
        low = middle
    else:
        high = middle
assert abs(low / coercive - 1) < 1e-6
assert abs(numeric_density(a, b) / density - 1) < 1e-9
assert 1000 < barrier / kT < 10000

# The same barrier through atomic units
pc = const.physical_constants
bohr = pc["Bohr radius"][0]
field_au = coercive / pc["atomic unit of electric field"][0]
P_au = P0 * bohr**2 / const.e
barrier_au = 3 * np.sqrt(3) / 8 * field_au * P_au * (edge / bohr)**3
assert abs(barrier_au * pc["Hartree energy in eV"][0] * eV / barrier - 1) < 1e-6


def field_factor(e):
    x = 2 * np.arccos(e) / 3
    return 4 / np.sqrt(3) * np.sin(x) * (1 - np.cos(x))


for e in (0.1, 0.3, 0.5, 0.8, 0.95):
    numeric = numeric_density(a, b, e * coercive) / density
    assert abs(numeric / field_factor(e) - 1) < 1e-6

# Sixth-order family -f' = A p - B p^3 - C p^5 with zero at p = 1, A >= 0
p_grid = np.linspace(0, 1, 4001)
prefactors = []
for s in np.linspace(0, 1, 101):
    force = (1 - s) * p_grid - (1 - 2 * s) * p_grid**3 - s * p_grid**5
    prefactors.append(trapezoid(force, p_grid) / force.max())
prefactors = np.array(prefactors)
assert abs(prefactors[0] - 3 * np.sqrt(3) / 8) < 1e-5
assert prefactors.max() < 1 and prefactors.min() > 0.4


# Thermal escape: exact overdamped first-passage time against Kramers
def escape_ratio(B):
    y = np.linspace(-2.5, 1, 40001)
    U = B * (y**2 - 1)**2
    inner = cumulative_trapezoid(np.exp(-U), y, initial=0)
    inside = y >= -1
    exact = trapezoid(np.exp(U[inside] - B) * inner[inside], y[inside])
    return exact / (2 * np.pi / (B * np.sqrt(32)))


escape_10, escape_20 = escape_ratio(10), escape_ratio(20)
assert abs(escape_20 - 1) < 0.05
assert abs(escape_20 - 1) < abs(escape_10 - 1)

log_wait = np.log10(attempt) + barrier / kT / np.log(10)
need_1s = np.log(1.0 / attempt)
e_1s = brentq(lambda e: barrier / kT * field_factor(e) - need_1s, 0.1, 0.99999)
need_10y = np.log(10 * const.year / attempt)
edge_10y = edge * (need_10y * kT / barrier)**(1 / 3)

# Wall energy: relaxed half-wall with a free end, against the formula
length_unit = wall_w / np.sqrt(2)
half = edge / 2 / length_unit
x = np.linspace(0, half, 200)
guess = np.array([np.minimum(x / 2, 1), np.where(x < 2, 0.5, 0.0)])
wall = solve_bvp(lambda x, y: np.array([y[1], y[0]**3 - y[0]]),
                 lambda left, right: np.array([left[0], right[1]]),
                 x, guess, tol=1e-7, max_nodes=20000)
assert wall.success
xf = np.linspace(0, half, 8001)
p, slope = wall.sol(xf)
assert p[-1] > 0.99
wall_numeric = 2 * simpson(slope**2 / 2 + (p**2 - 1)**2 / 4, x=xf)
wall_numeric *= a * P0**2 * length_unit
wall_energy = 8 / 3 * density * wall_w
assert abs(wall_numeric / wall_energy - 1) < 1e-3
wall_barrier = wall_energy * edge**2


# Unstable modes of the uniform P = 0 state along one free side
def unstable_modes(length, n=500):
    h = length / length_unit / n
    main = np.full(n, 2.0)
    main[[0, -1]] = 1.0
    off = -np.ones(n - 1)
    matrix = (np.diag(main) + np.diag(off, 1) + np.diag(off, -1)) / h**2
    return int(np.sum(np.linalg.eigvalsh(matrix - np.eye(n)) < 0))


edge_limit = np.pi * wall_w / np.sqrt(2)
assert unstable_modes(0.97 * edge_limit) == 1
assert unstable_modes(1.03 * edge_limit) == 2
modes = unstable_modes(edge)


# Critical nucleus on a cube edge: quarter of a radial droplet, by shooting
def edge_nucleus(e):
    """Gradient and potential energies in reduced units per length along P."""
    h = 2 * e / (3 * np.sqrt(3))
    meta, saddle, stable = np.sort(np.roots([1, 0, -1, -h]).real)

    def rhs(r, y):
        return [y[1], -y[1] / r - y[0] + y[0]**3 - h]

    def passes(r, y):
        return y[0] - meta

    def turns(r, y):
        return y[1]

    passes.terminal = turns.terminal = True
    turns.direction = 1

    def shoot(log_delta):
        start = stable - np.exp(log_delta)
        pull = start**3 - start - h
        r0 = 1e-3
        return solve_ivp(rhs, (r0, 60), [start + pull * r0**2 / 4, pull * r0 / 2],
                         method="DOP853", rtol=1e-9, atol=1e-11,
                         events=(passes, turns), dense_output=True)

    lo, hi = np.log(1e-12), np.log(0.999 * (stable - saddle))
    for _ in range(45):
        mid = (lo + hi) / 2
        if shoot(mid).t_events[0].size:
            lo = mid
        else:
            hi = mid
    path = shoot(hi)
    r = np.linspace(path.t[0], path.t[-1], 8001)
    q, dq = path.sol(r)

    def f(z):
        return -z**2 / 2 + z**4 / 4 - h * z

    gradient = np.pi / 2 * simpson(r * dq**2 / 2, x=r)
    potential = np.pi / 2 * simpson(r * (f(q) - f(meta)), x=r)
    return gradient, potential


def thin_nucleus(e):
    return np.pi * edge * wall_energy**2 / (8 * P0 * e * coercive)


nucleus_unit = a * P0**2 * length_unit**2 * edge
nucleus = {}
for e in (0.15, 0.5):
    gradient, potential = edge_nucleus(e)
    assert abs(potential / gradient) < 2e-3
    nucleus[e] = (gradient + potential) * nucleus_unit
thin_error = {e: abs(nucleus[e] / thin_nucleus(e) - 1) for e in nucleus}
assert thin_error[0.15] < 0.05 and thin_error[0.15] < thin_error[0.5]
assert nucleus[0.5] < barrier * field_factor(0.5)
nucleus_radius = wall_energy / (2 * P0 * 0.5 * coercive)

# Imperfect electrodes and heating, by root finding with changed coefficients.
# Depolarising fields use the vacuum permittivity; a background permittivity of
# the ferroelectric would lower them, strongly so for the isolated cube.
k_dep = 2 * screening / (const.epsilon_0 * edge)
screened = numeric_density(a - k_dep, b) * volume
assert abs(screened / barrier - (1 - k_dep / a)**2) < 1e-9
heat = (curie - hot) / (curie - temperature)
hot_barrier = numeric_density(a * heat, b) * volume
assert abs(hot_barrier / barrier - heat**2) < 1e-9
isolated_field = P0 / (3 * const.epsilon_0)
assert isolated_field > a * P0

show("Cube edge", edge / nm, "nm")
show("Landau coercive field", coercive / MV_cm, "MV/cm")
show("Polarisation P0", P0 / uC_cm2, "uC/cm2")
show("Room temperature", temperature, "K")
show("Thermal energy kT", kT / eV, "eV")
show("Landau coefficient a", a, "V m/C")
show("Landau coefficient b", b, "V m^5/C^3")
show("Product Ec P0", coercive * P0 * nm**3 / eV, "eV/nm3")
show("Prefactor 3 sqrt(3)/8", 3 * np.sqrt(3) / 8)
show("Barrier density", density * nm**3 / eV, "eV/nm3")
show("COHERENT BARRIER", barrier / eV, "eV")
show("COHERENT BARRIER over kT", barrier / kT, "", ".0f")
show("Crystal cell edge (rough input)", cell_edge / nm, "nm")
show("Number of cells in cube", (edge / cell_edge)**3, "", ".0f")
show("Barrier share per cell", density * cell_edge**3 / eV, "eV")
show("Barrier share per cell over kT", density * cell_edge**3 / kT)
for e in (0.5, 0.8, 0.95):
    show(f"Coherent barrier over kT at E/Ec = {e}", barrier / kT * field_factor(e))
show("Exact/Kramers escape time, barrier 10 kT", escape_10)
show("Exact/Kramers escape time, barrier 20 kT", escape_20)
show("Attempt time (rough input)", attempt, "s")
show("log10 of coherent waiting time in s", log_wait, "", ".0f")
show("Barrier over kT for a 1 s wait", need_1s)
show("E/Ec for coherent reversal in 1 s", e_1s)
show("Barrier over kT for a 10 year wait", need_10y)
show("Cube edge with that coherent barrier", edge_10y / nm, "nm")
show("Wall half-width w (rough input)", wall_w / nm, "nm")
show("Wall energy", wall_energy * nm**2 / eV, "eV/nm2")
show("Relaxed numerical wall energy", wall_numeric * nm**2 / eV, "eV/nm2")
show("Wall-sweep barrier at zero field", wall_barrier / eV, "eV")
show("Wall-sweep barrier over kT", wall_barrier / kT)
show("Wall-sweep over coherent barrier", wall_barrier / barrier)
show("Largest edge with one unstable mode", edge_limit / nm, "nm")
show("Unstable modes along one side of cube", modes, "", "d")
show("Thin-wall nucleus radius at Ec/2", nucleus_radius / nm, "nm")
show("Thin-wall edge-nucleus barrier at Ec/2", thin_nucleus(0.5) / eV, "eV")
show("Full edge-nucleus barrier at Ec/2", nucleus[0.5] / eV, "eV")
show("Full edge-nucleus barrier over kT at Ec/2", nucleus[0.5] / kT)
show("Nucleus waiting time at Ec/2", attempt * np.exp(nucleus[0.5] / kT), "s", ".1e")
show("Full/thin-wall nucleus barrier at 0.15 Ec", nucleus[0.15] / thin_nucleus(0.15))
show("Screening length per electrode (rough input)", screening / nm, "nm")
show("Depolarising field at P0 with electrodes", k_dep * P0 / MV_cm, "MV/cm")
show("Field scale a P0", a * P0 / MV_cm, "MV/cm")
show("Coherent barrier with such electrodes", screened / eV, "eV")
show("Mean depolarising field, isolated cube (vacuum permittivity)", isolated_field / MV_cm, "MV/cm")
show("Curie temperature (rough input)", curie, "K")
show("Hot operating temperature", hot, "K")
show("Hot coherent barrier", hot_barrier / eV, "eV")
show("Hot coherent barrier over hot kT", hot_barrier / (const.k * hot), "", ".0f")
show("Prefactor, no fourth-order term", prefactors[50])
show("Smallest prefactor in sixth-order family", prefactors.min())
show("Largest prefactor in sixth-order family", prefactors.max())
show("Voltage across cube at Ec", coercive * edge, "V")
show("Breakdown field (rough input)", breakdown / MV_cm, "MV/cm")
show("Breakdown field over Ec", breakdown / coercive)
print("no test failed")
```

Printed output:

```
Cube edge: 10 nm
Landau coercive field: 1 MV/cm
Polarisation P0: 20 uC/cm2
Room temperature: 300 K
Thermal energy kT: 0.02585 eV
Landau coefficient a: 1.299e+09 V m/C
Landau coefficient b: 3.248e+10 V m^5/C^3
Product Ec P0: 0.1248 eV/nm3
Prefactor 3 sqrt(3)/8: 0.6495
Barrier density: 0.08108 eV/nm3
COHERENT BARRIER: 81.08 eV
COHERENT BARRIER over kT: 3136
Crystal cell edge (rough input): 0.51 nm
Number of cells in cube: 7539
Barrier share per cell: 0.01076 eV
Barrier share per cell over kT: 0.416
Coherent barrier over kT at E/Ec = 0.5: 1089
Coherent barrier over kT at E/Ec = 0.8: 273
Coherent barrier over kT at E/Ec = 0.95: 33.98
Exact/Kramers escape time, barrier 10 kT: 1.043
Exact/Kramers escape time, barrier 20 kT: 1.02
Attempt time (rough input): 1e-12 s
log10 of coherent waiting time in s: 1350
Barrier over kT for a 1 s wait: 27.63
E/Ec for coherent reversal in 1 s: 0.9564
Barrier over kT for a 10 year wait: 47.2
Cube edge with that coherent barrier: 2.469 nm
Wall half-width w (rough input): 0.6 nm
Wall energy: 0.1297 eV/nm2
Relaxed numerical wall energy: 0.1297 eV/nm2
Wall-sweep barrier at zero field: 12.97 eV
Wall-sweep barrier over kT: 501.8
Wall-sweep over coherent barrier: 0.16
Largest edge with one unstable mode: 1.333 nm
Unstable modes along one side of cube: 8
Thin-wall nucleus radius at Ec/2: 1.039 nm
Thin-wall edge-nucleus barrier at Ec/2: 1.059 eV
Full edge-nucleus barrier at Ec/2: 0.8332 eV
Full edge-nucleus barrier over kT at Ec/2: 32.23
Nucleus waiting time at Ec/2: 1.0e+02 s
Full/thin-wall nucleus barrier at 0.15 Ec: 0.9831
Screening length per electrode (rough input): 0.01 nm
Depolarising field at P0 with electrodes: 0.4518 MV/cm
Field scale a P0: 2.598 MV/cm
Coherent barrier with such electrodes: 55.33 eV
Mean depolarising field, isolated cube (vacuum permittivity): 75.29 MV/cm
Curie temperature (rough input): 700 K
Hot operating temperature: 358.1 K
Hot coherent barrier: 59.22 eV
Hot coherent barrier over hot kT: 1919
Prefactor, no fourth-order term: 0.6231
Smallest prefactor in sixth-order family: 0.4483
Largest prefactor in sixth-order family: 0.6495
Voltage across cube at Ec: 1 V
Breakdown field (rough input): 4 MV/cm
Breakdown field over Ec: 4
no test failed
```
